# Characteristic Tunnelling Energy of a Doped Schottky Barrier and Its Emission Regimes: a numerical check

```python
# Tunnelling through the parabolic depletion barrier of a doped Schottky contact.
# Result under test: the WKB exponent is G(E) = (Ub/E00)*g(E/Ub), with
#   E00 = (q*hbar/2)*sqrt(N/(m*eps)),  g(e) = sqrt(1-e) - e*arccosh(1/sqrt(e)),
# and the regimes of emission follow from the peak of D(E)*f(E).
# Symbols: N donor density, m effective mass, eps permittivity, Ub band bending,
# E energy above the bulk band edge, zeta Fermi level above that edge,
# phi barrier height above the Fermi level, D = exp(-G) below the top, 1 above,
# f Fermi function, Em peak energy of D*exp(-E/kT), E0 = E00*coth(E00/kT),
# lam = (E00/kT)*sqrt(Ub/kT), c1 = slope of ln D at the Fermi level.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma

q, hbar, kB = sc.e, sc.hbar, sc.k
mass = 0.25 * sc.m_e
eps = 10 * sc.epsilon_0
phi = 0.8 * q
T_ROOM, T_COLD = 300.0, 250.0


def g_shape(e):
    e = np.clip(e, 1e-30, 1.0)
    return np.sqrt(1 - e) - e * np.arccosh(1 / np.sqrt(e))


def e00_formula(N):
    return 0.5 * q * hbar * np.sqrt(N / (mass * eps))


def weight_integral(kT, zeta, Ub, E00):
    """Integral of D*f over energy: parts below and above the barrier top."""
    E = np.linspace(0, Ub, 200001)
    below = trapezoid(np.exp(-Ub / E00 * g_shape(E / Ub))
                      * expit((zeta - E) / kT), E)
    above = kT * np.log1p(np.exp((zeta - Ub) / kT))
    return below, above


# Fermi-Dirac density and pressure, in units of Nc and Nc*kT
s_grid = np.linspace(0, 12, 4001)


def fd_density(eta):
    return 4 / np.sqrt(np.pi) * trapezoid(
        s_grid**2 * expit(eta - s_grid**2), s_grid)


def fd_pressure(eta):
    return 8 / (3 * np.sqrt(np.pi)) * trapezoid(
        s_grid**4 * expit(eta - s_grid**2), s_grid)


def band_density(T):
    return 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5


COND = q**2 * mass / (2 * np.pi**2 * hbar**3)


def contact(N, T):
    kT = kB * T
    Nc = band_density(T)
    zeta = kT * brentq(lambda h: fd_density(h) - N / Nc, -30, 60)
    Ub, E00 = phi + zeta, e00_formula(N)
    a = E00 / kT
    Em, E0 = Ub / np.cosh(a)**2, E00 / np.tanh(a)
    lam = a * np.sqrt(Ub / kT)
    c1 = np.arccosh(np.sqrt(Ub / zeta)) / E00 if zeta > 0 else None
    below, above = weight_integral(kT, zeta, Ub, E00)
    if c1 is not None and c1 * kT < 1:
        regime = "field"
        closed = (np.exp(-Ub / E00 * g_shape(zeta / Ub))
                  * np.pi * kT / np.sin(np.pi * c1 * kT))
    elif lam < 1:
        regime = "thermionic"
        closed = kT * np.exp(-phi / kT)
    else:
        regime = "thermionic-field"
        sigma = np.sqrt(2 * E00 * Em * np.tanh(a))
        closed = np.sqrt(2 * np.pi) * sigma * np.exp(zeta / kT - Ub / E0)
    return dict(N=N, kT=kT, Nc=Nc, zeta=zeta, Ub=Ub, E00=E00, a=a, Em=Em,
                E0=E0, lam=lam, c1=c1, regime=regime,
                rho=1 / (COND * (below + above)), rho_closed=1 / (COND * closed),
                share=below / (below + above),
                width=np.sqrt(2 * eps * Ub / (q**2 * N)))


dopings = [1e21, 1e24, 1e25, 1e26]
warm = [contact(N, T_ROOM) for N in dopings]
cold = [contact(N, T_COLD) for N in dopings]

# Test: WKB exponent from its definition, in SI units, against the formula
c = warm[2]


def exponent_by_quadrature(E, c):
    y_turn = c["width"] * np.sqrt(E / c["Ub"])

    def integrand(y_nm):
        U = q**2 * c["N"] * (y_nm * 1e-9)**2 / (2 * eps)
        return 2e-9 * np.sqrt(2 * mass * max(U - E, 0.0)) / hbar
    return quad(integrand, y_turn * 1e9, c["width"] * 1e9, limit=200)[0]


for e in (0.0, 0.1, 0.4, 0.8):
    direct = exponent_by_quadrature(e * c["Ub"], c)
    assert abs(direct / (c["Ub"] / c["E00"] * g_shape(e)) - 1) < 1e-6

# Test: position and height of the emission peak by numerical minimization
best = minimize_scalar(
    lambda e: exponent_by_quadrature(e * c["Ub"], c) + e * c["Ub"] / c["kT"],
    bounds=(0.001, 0.999), method="bounded", options={"xatol": 1e-7})
assert abs(best.x * c["Ub"] / c["Em"] - 1) < 2e-3
assert abs(best.fun / (c["Ub"] / c["E0"]) - 1) < 1e-6


# Test: Schroedinger equation in units hbar = m = omega = 1, where E00 = 1/2.
# Flat band for y < 0, parabola for 0 < y < w, metal of depth Ub beyond w.
def schroedinger_transmission(e, Ub):
    E = e * Ub
    k, p = np.sqrt(2 * E), np.sqrt(2 * (E + Ub))
    sol = solve_ivp(lambda y, v: [v[1], (y * y - 2 * E) * v[0]],
                    (0, np.sqrt(2 * Ub)), [1 + 0j, -1j * k],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    psi, dpsi = sol.y[:, -1]
    incoming = 0.5 * (psi + 1j * dpsi / p)
    return k / (p * abs(incoming)**2)


exact_rows = []
for e in (0.1, 0.3, 0.6):
    t1, t2 = (schroedinger_transmission(e, U) for U in (60.0, 90.0))
    slope = -(np.log(t2) - np.log(t1)) / (30.0 / 0.5)
    # finite-barrier corrections to WKB set the tolerances
    assert abs(slope / g_shape(e) - 1) < 5e-3
    interface = 4 * np.sqrt((1 + e) * (1 - e)) / 2
    ratio = t2 * np.exp(90.0 / 0.5 * g_shape(e))
    assert abs(ratio / interface - 1) < 0.04
    exact_rows.append((e, slope, g_shape(e), ratio, interface))

# Test: conductance from a sum over k-states, highest doping
c = warm[3]
kx = np.linspace(0, np.sqrt(2 * mass * (c["Ub"] + 10 * c["kT"])) / hbar, 1501)
kt = np.linspace(0, np.sqrt(2 * mass * (c["zeta"] + 30 * c["kT"])) / hbar, 1501)
Ex = (hbar * kx)**2 / (2 * mass)
Et = (hbar * kt)**2 / (2 * mass)
occ = expit((c["zeta"] - Ex[:, None] - Et[None, :]) / c["kT"])
lateral = trapezoid(2 * np.pi * kt * occ * (1 - occ) / c["kT"], kt, axis=1)
D_k = np.exp(-c["Ub"] / c["E00"] * g_shape(Ex / c["Ub"]))
G_sum = q**2 * 2 / (2 * np.pi)**3 * trapezoid(
    hbar * kx / mass * D_k * lateral, kx)
assert abs(G_sum * c["rho"] - 1) < 2e-3

# Test: the three limiting integrals in their asymptotic ranges
# thermionic: sub-barrier contribution relative to over-barrier emission
lam_t, Ub_t = 1e-3, 25.0
lo, hi = weight_integral(1.0, -10.0, Ub_t, lam_t / np.sqrt(Ub_t))
assert abs(lo / hi / (gamma(5 / 3) * (1.5 * lam_t)**(2 / 3)) - 1) < 0.02
# thermionic-field: Gaussian peak, energies in units of E00, kT = E00
lo, hi = weight_integral(1.0, -40.0, 200.0, 1.0)
sig = np.sqrt(2 * 200 / np.cosh(1)**2 * np.tanh(1))
gauss = np.sqrt(2 * np.pi) * sig * np.exp(-40 - 200 * np.tanh(1))
assert abs((lo + hi) / gauss - 1) < 0.02
# field: emission around the Fermi level, c1*kT = 0.4
slope_f = np.arccosh(np.sqrt(200 / 68))
kT_f = 0.4 / slope_f
lo, hi = weight_integral(kT_f, 68.0, 200.0, 1.0)
field = np.exp(-200 * g_shape(0.34)) * np.pi * kT_f / np.sin(0.4 * np.pi)
assert abs((lo + hi) / field - 1) < 0.02


# Test: parabola against Poisson's equation with mobile electrons
def exponent_with_mobile_electrons(E, c):
    kT, p0 = c["kT"], fd_pressure(c["zeta"] / c["kT"])

    def integrand(v):
        U = E + (c["Ub"] - E) * v * v
        screened = c["Nc"] * kT * (p0 - fd_pressure((c["zeta"] - U) / kT))
        force = np.sqrt(2 * q**2 / eps * (c["N"] * U - screened))
        return (2 * np.sqrt(2 * mass * (U - E)) / hbar / force
                * 2 * (c["Ub"] - E) * v)
    return quad(integrand, 0, 1, epsrel=1e-6)[0]


mobile_rows = []
for c in warm[1:]:
    E_use = c["zeta"] if c["regime"] == "field" else c["Em"]
    G_par = c["Ub"] / c["E00"] * g_shape(E_use / c["Ub"])
    G_mob = exponent_with_mobile_electrons(E_use, c)
    mobile_rows.append((c["N"], E_use / q, G_par, G_mob))
    assert 1 < G_mob / G_par < 1.25
assert mobile_rows[0][3] / mobile_rows[0][2] < 1.05

# Test: regimes, leading closed forms and temperature dependence in the example
assert [c["regime"] for c in warm] == [
    "thermionic", "thermionic-field", "thermionic-field", "field"]
for c in warm:
    # leading-order forms at finite barrier height: only rough agreement is due
    assert 1 / 1.6 < c["rho_closed"] / c["rho"] < 1.6
cooling = [b["rho"] / a["rho"] for a, b in zip(warm, cold)]
activated = (T_ROOM / T_COLD) * np.exp(phi / kB * (1 / T_COLD - 1 / T_ROOM))
assert abs(cooling[0] / activated - 1) < 0.10
assert abs(cooling[3] - 1) < 0.10
assert cooling[0] > cooling[1] > cooling[2] > cooling[3]

kT = kB * T_ROOM
N_equal = 4 * mass * eps * kT**2 / (q * hbar)**2
assert abs(e00_formula(N_equal) / kT - 1) < 1e-12

print(f"mass = {mass/sc.m_e:.2f} m_e, permittivity = {eps/sc.epsilon_0:.0f} eps0")
print(f"barrier phi = {phi/q:.2f} eV, T = {T_ROOM:.0f} K, kT = {kT/q*1e3:.2f} meV")
print(f"doping where E00 = kT: {N_equal:.3e} m^-3 = {N_equal*1e-6:.3e} cm^-3")
for c, r in zip(warm, cooling):
    print(f"N = {c['N']:.0e} m^-3: regime {c['regime']}")
    print(f"  E00 = {c['E00']/q*1e3:.3f} meV, E00/kT = {c['a']:.4f}, "
          f"lambda = {c['lam']:.4f}")
    print(f"  zeta = {c['zeta']/q:.4f} eV, Ub = {c['Ub']/q:.4f} eV, "
          f"w = {c['width']*1e9:.2f} nm")
    print(f"  Em = {c['Em']/q:.4f} eV, E0 = {c['E0']/q*1e3:.3f} meV")
    if c["c1"] is not None:
        print(f"  c1 = {c['c1']*q:.3f} 1/eV, c1*kT = {c['c1']*c['kT']:.4f}")
    print(f"  rho = {c['rho']:.3e} ohm m^2, "
          f"leading form = {c['rho_closed']:.3e} ohm m^2")
    print(f"  share below top = {c['share']:.4f}, "
          f"rho(250 K)/rho(300 K) = {r:.4g}")
print(f"rho at highest doping = {warm[3]['rho']*1e4:.3e} ohm cm^2")
print(f"over-barrier emission alone: rho(250 K)/rho(300 K) = {activated:.4g}")
print("Schroedinger equation against WKB (metal depth = Ub):")
for e, slope, g, ratio, interface in exact_rows:
    print(f"  E/Ub = {e:.1f}: g numerical {slope:.5f}, formula {g:.5f}")
    print(f"    T/exp(-G) = {ratio:.4f}, interface factor = {interface:.4f}")
print("Exponent G, parabola against mobile electrons:")
for N, E, G1, G2 in mobile_rows:
    print(f"  N = {N:.0e} m^-3, E = {E:.4f} eV: {G1:.3f} and {G2:.3f}")
print("finished without a failed check")
```

Printed output:

```
mass = 0.25 m_e, permittivity = 10 eps0
barrier phi = 0.80 eV, T = 300 K, kT = 25.85 meV
doping where E00 = kT: 4.847e+24 m^-3 = 4.847e+18 cm^-3
N = 1e+21 m^-3: regime thermionic
  E00 = 0.371 meV, E00/kT = 0.0144, lambda = 0.0687
  zeta = -0.2081 eV, Ub = 0.5919 eV, w = 808.81 nm
  Em = 0.5917 eV, E0 = 25.854 meV
  rho = 2.137e+01 ohm m^2, leading form = 2.630e+01 ohm m^2
  share below top = 0.1875, rho(250 K)/rho(300 K) = 556.4
N = 1e+24 m^-3: regime thermionic-field
  E00 = 11.742 meV, E00/kT = 0.4542, lambda = 2.4843
  zeta = -0.0267 eV, Ub = 0.7733 eV, w = 29.24 nm
  Em = 0.6334 eV, E0 = 27.606 meV
  rho = 5.214e-01 ohm m^2, leading form = 5.097e-01 ohm m^2
  share below top = 0.9802, rho(250 K)/rho(300 K) = 123.5
N = 1e+25 m^-3: regime thermionic-field
  E00 = 37.133 meV, E00/kT = 1.4364, lambda = 8.2745
  zeta = 0.0579 eV, Ub = 0.8579 eV, w = 9.74 nm
  Em = 0.1738 eV, E0 = 41.584 meV
  c1 = 54.494 1/eV, c1*kT = 1.4088
  rho = 1.009e-05 ohm m^2, leading form = 8.912e-06 ohm m^2
  share below top = 1.0000, rho(250 K)/rho(300 K) = 2.524
N = 1e+26 m^-3: regime field
  E00 = 117.424 meV, E00/kT = 4.5422, lambda = 29.7962
  zeta = 0.3125 eV, Ub = 1.1125 eV, w = 3.51 nm
  Em = 0.0005 eV, E0 = 117.451 meV
  c1 = 10.637 1/eV, c1*kT = 0.2750
  rho = 2.919e-11 ohm m^2, leading form = 2.571e-11 ohm m^2
  share below top = 1.0000, rho(250 K)/rho(300 K) = 1.041
rho at highest doping = 2.919e-07 ohm cm^2
over-barrier emission alone: rho(250 K)/rho(300 K) = 584.9
Schroedinger equation against WKB (metal depth = Ub):
  E/Ub = 0.1: g numerical 0.76688, formula 0.76684
    T/exp(-G) = 2.0001, interface factor = 1.9900
  E/Ub = 0.3: g numerical 0.47369, formula 0.47368
    T/exp(-G) = 1.9102, interface factor = 1.9079
  E/Ub = 0.6: g numerical 0.18512, formula 0.18516
    T/exp(-G) = 1.5941, interface factor = 1.6000
Exponent G, parabola against mobile electrons:
  N = 1e+24 m^-3, E = 0.6334 eV: 3.512 and 3.581
  N = 1e+25 m^-3, E = 0.1738 eV: 13.907 and 14.535
  N = 1e+26 m^-3, E = 0.3125 eV: 4.710 and 5.238
finished without a failed check
```
